**Generating function for multimode defect luminescence**

The program tests the line shape A(x) as the Fourier transform of G(t), where x is the energy left in the lattice, S_k are the Huang–Rhys factors, e_k the mode energies and n_k the thermal occupations. It asserts that G(t) agrees with the thermal trace of a two-particle Cartesian Hamiltonian diagonalised on a grid; the largest difference is 5.3e-10. It also asserts agreement with an explicit state sum for four modes at 300 K, and with a mode-by-mode final-state sum for all 196 modes of the example at zero temperature. Further assertions cover the cumulants, detailed balance, the long-time limit, the counting of photon modes and the convergence with mode spacing. For a model with total Huang–Rhys factor 2.5, the output gives a zero-phonon share of emitted photons of 10.75% at 10 K and 1.82% at 300 K. The last part sizes neglected effects with assumed trial strengths: a 5% dipole slope changes the zero-phonon weight by about 15%, and a doublet 30 meV higher would hold 38.5% of the excited population at 300 K.

## Program and output

```python
"""
Result under test: the luminescence line shape of a defect with linear coupling
to many harmonic modes is the Fourier transform of
  G(t) = exp( sum_k S_k [ (n_k+1)(exp(-i e_k t)-1) + n_k (exp(+i e_k t)-1) ] )
S_k : Huang-Rhys factor of mode k      e_k : mode energy (meV)
n_k : Bose occupation                  t   : time divided by hbar (1/meV)
x   : zero-phonon energy minus photon energy = energy left in lattice (meV)
A(x): normalised vibrational line shape (1/meV); photon count ~ E^3 A
"""
import math
import numpy as np
from scipy import constants as const
from scipy.stats import poisson

K_B = const.k / const.e * 1e3                      # meV/K
HC = const.h * const.c / const.e * 1e12            # meV nm


def bose(energy, kT):
    energy = np.asarray(energy, float)
    return np.zeros_like(energy) if kT == 0 else 1 / np.expm1(energy / kT)


def generating(t, energy, S, kT):
    n = bose(energy, kT)
    phase = np.exp(-1j * np.outer(t, energy))
    return np.exp(phase @ (S * (n + 1)) + phase.conj() @ (S * n)
                  - np.sum(S * (2 * n + 1)))


# ---- test 1: thermal trace of a two-particle Cartesian Hamiltonian ----------
mass = np.array([1.0, 1.5])
spring = np.array([[2.0, -0.6], [-0.6, 1.5]])
shift = np.array([0.9, -0.5])
npt, h = 32, 0.42
grid = (np.arange(npt) - (npt - 1) / 2) * h
diff = np.subtract.outer(np.arange(npt), np.arange(npt))
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kin = kin / (2 * h * h)
kinetic = (np.kron(kin / mass[0], np.eye(npt))
           + np.kron(np.eye(npt), kin / mass[1]))
R = np.array([np.repeat(grid, npt), np.tile(grid, npt)])


def levels(centre):
    d = R - centre[:, None]
    pot = 0.5 * np.einsum('ip,ij,jp->p', d, spring, d)
    return np.linalg.eigh(kinetic + np.diag(pot))


E_exc, V_exc = levels(-shift / 2)
E_gnd, V_gnd = levels(shift / 2)
kT_test, keep = 0.6, 150
e_m, e_n = E_exc[:keep] - E_exc[0], E_gnd - E_gnd[0]
pop = np.exp(-e_m / kT_test)
pop /= pop.sum()
overlap2 = (V_gnd.T @ V_exc[:, :keep])**2
times = np.linspace(0, 12, 25)
trace = np.array([np.exp(-1j * e_n * t) @ overlap2 @ (pop * np.exp(1j * e_m * t))
                  for t in times])
root_m = np.sqrt(mass)
w2, vec = np.linalg.eigh(spring / np.outer(root_m, root_m))
omega = np.sqrt(w2)
S_pair = omega * (vec.T @ (root_m * shift))**2 / 2
err_trace = np.max(np.abs(trace - generating(times, omega, S_pair, kT_test)))
assert err_trace < 1e-5
assert abs(0.5 * shift @ spring @ shift - S_pair @ omega) < 1e-12

# ---- time-domain line shape by fast Fourier transform ----------------------
N, dx, sigma = 8192, 0.25, 1.0
tau = 2 * np.pi * np.fft.fftfreq(N, dx)
x_raw = (np.arange(N) * dx + 512) % (N * dx) - 512
order = np.argsort(x_raw)
x = x_raw[order]


def lineshape(energy, S, kT):
    g = generating(tau, energy, S, kT) * np.exp(-0.5 * (sigma * tau)**2)
    return (np.fft.ifft(g).real / dx)[order]


def gauss(d):
    return np.exp(-0.5 * (d / sigma)**2) / (sigma * math.sqrt(2 * np.pi))


def franck_condon(S, size):
    """Row: initial level, column: final level; from diagonalisation."""
    ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
    ham = (np.diag(np.arange(size) + S)
           + math.sqrt(S) * (ladder + ladder.T))
    return np.linalg.eigh(ham)[1]**2


# ---- test 2: explicit enumeration, four modes at 300 K ---------------------
kT_hot, kT_cold = 300 * K_B, 10 * K_B
four_e = np.array([30.0, 45.0, 70.0, 105.0])
four_S = np.array([0.6, 0.9, 0.5, 0.4])
net = np.arange(-12, 25)
stick_x, stick_w = np.zeros(1), np.ones(1)
for en, s in zip(four_e, four_S):
    fc = franck_condon(s, 90)
    p_m = np.exp(-np.arange(25) * en / kT_hot)
    p_m /= np.exp(-np.arange(400) * en / kT_hot).sum()
    w = np.array([sum(p_m[m] * fc[m, m + q] for m in range(25) if m + q >= 0)
                  for q in net])
    stick_x = np.add.outer(stick_x, net * en).ravel()
    stick_w = np.multiply.outer(stick_w, w).ravel()
big = stick_w > 1e-14
stick_x, stick_w = stick_x[big], stick_w[big]
A_four = lineshape(four_e, four_S, kT_hot)
pick = np.where((x >= -60) & (x <= 400))[0][::23]
enum = np.array([np.sum(stick_w * gauss(x[i] - stick_x)) for i in pick])
err_enum = np.max(np.abs(enum - A_four[pick])) / A_four.max()
assert err_enum < 1e-6

# ---- example: spectral density with acoustic, resonant and optical parts ---
E_zpl = 1350.0
S_parts = (0.9, 1.2, 0.4)
ac_top, res_e, res_w, op_low, op_top = 75.0, 37.0, 5.0, 95.0, 118.0


def density(step):
    en = np.arange(step / 2, 120, step)
    shapes = (np.where(en < ac_top, en * (1 - (en / ac_top)**2), 0),
              np.where(en < ac_top, np.exp(-0.5 * ((en - res_e) / res_w)**2), 0),
              np.clip((en - op_low) * (op_top - en), 0, None))
    S = sum(p * f / f.sum() for p, f in zip(S_parts, shapes))
    return en[S > 0], S[S > 0]


step = 0.5
modes, S = density(step)
S_tot = S.sum()
A_zero, A_cold, A_hot = (lineshape(modes, S, k) for k in (0, kT_cold, kT_hot))

# ---- test 3: final-state sum for every mode of the example, T = 0 ----------
nbin = 4096
sticks = np.zeros(nbin)
sticks[0] = 1
quanta = np.zeros(40)
quanta[0] = 1
for en, s in zip(modes, S):
    ladder = franck_condon(s, 25)[0]
    jump = int(round(en / dx))
    new = np.zeros(nbin)
    for n in range(10):
        if n * jump >= nbin:        # this many quanta lie beyond the grid
            break
        new[n * jump:] += ladder[n] * sticks[:nbin - n * jump]
    sticks = new
    quanta = np.convolve(quanta, ladder)[:40]
pick = np.where((x >= -5) & (x <= 600))[0][::7]
sum_states = np.array([np.sum(sticks * gauss(x[i] - dx * np.arange(nbin)))
                       for i in pick])
err_full = np.max(np.abs(sum_states - A_zero[pick])) / A_zero.max()
assert err_full < 1e-7
assert np.allclose(quanta, poisson.pmf(np.arange(40), S_tot), atol=1e-10)
n99 = int(np.argmax(np.cumsum(quanta) >= 0.99))
n_states = math.comb(len(modes) + n99, n99)

# ---- test 4: cumulants, E^3 average, detailed balance, long-time limit -----
results = {}
for name, kT, A in (("10 K", kT_cold, A_cold), ("300 K", kT_hot, A_hot)):
    n = bose(modes, kT)
    k1, k2, k3 = (np.sum(S * modes**j * ((n + 1) + (-1)**j * n))
                  for j in (1, 2, 3))
    mean = np.sum(x * A) * dx
    var = np.sum((x - mean)**2 * A) * dx
    third = np.sum((x - mean)**3 * A) * dx
    assert abs(A.sum() * dx - 1) < 1e-9
    assert abs(mean / k1 - 1) < 1e-6
    assert abs(var / (k2 + sigma**2) - 1) < 1e-6
    assert abs(third / k3 - 1) < 1e-5
    E = E_zpl - x
    cube = np.sum(E**3 * A) * dx
    Em = E_zpl - k1
    assert abs(cube / (Em**3 + 3 * Em * (k2 + sigma**2) - k3) - 1) < 1e-6
    zpl = math.exp(-np.sum(S * (2 * n + 1)))
    side = (x > 10) & (x < 600)
    peak_E = E[side][np.argmax((E**3 * A)[side])]
    peak_nm = HC / E[side][np.argmax((E**5 * A)[side])]
    results[name] = (zpl, zpl * E_zpl**3 / cube, mean, math.sqrt(var),
                     peak_E, peak_nm, E**3 * A / cube * 1e3)

bare = np.fft.ifft(generating(tau, modes, S, kT_hot)).real
j = np.arange(4, 600)
err_balance = np.max(np.abs(bare[-j] / bare[j] * np.exp(j * dx / kT_hot) - 1))
assert err_balance < 1e-6

fine_e, fine_S = density(0.05)
late = generating(np.array([10.0]), fine_e, fine_S, kT_hot)[0]
plateau = math.exp(-np.sum(fine_S * (2 * bose(fine_e, kT_hot) + 1)))
err_late = abs(late / plateau - 1)
assert err_late < 1e-3

# ---- test 5: mode-grid convergence and the false comb of a coarse grid -----
half = lineshape(*density(step / 2), kT_hot)
err_grid = np.max(np.abs(half - A_hot)) / A_hot.max()
assert err_grid < 2e-3
side = (x > 10) & (x < 600)
coarse = lineshape(*density(6.0), kT_cold)
comb_error = np.max(np.abs(coarse - A_cold)[side]) / A_cold[side].max()
assert comb_error > 0.1

# ---- test 6: photon modes in a box grow as frequency cubed -----------------
m = np.arange(-40, 41)
r2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
count_ratio = np.sum(r2 <= 40**2) / np.sum(r2 <= 20**2)
assert abs(count_ratio / 8 - 1) < 0.01

# ---- size of neglected effects, one effective mode -------------------------
e_eff = np.sum(S * modes) / S_tot
size = 90
a = np.diag(np.sqrt(np.arange(1, size)), 1)
q = (a + a.T) / math.sqrt(2)
p2 = -((a - a.T) @ (a - a.T)) / 2
d = math.sqrt(2 * S_tot)
off = q - d * np.eye(size)


def excited_ground(r):
    return np.linalg.eigh(p2 / 2 + 0.5 * r * r * off @ off)[1][:, 0]


c_same, soft = excited_ground(1.0), 0.95
c_soft = excited_ground(soft)
level = np.arange(size)
assert abs(c_same[0]**2 - math.exp(-S_tot)) < 1e-8
gauss_overlap = (2 * math.sqrt(soft) / (1 + soft)
                 * math.exp(-d * d * soft / (1 + soft)))
assert abs(c_soft[0]**2 - gauss_overlap) < 1e-8
soft_zpl = c_soft[0]**2 / c_same[0]**2 - 1


def spread(c):
    return math.sqrt(level**2 @ c**2 - (level @ c**2)**2)


soft_width = spread(c_soft) / spread(c_same) - 1
soft_shift = (soft - 1) * e_eff * float(bose(soft * e_eff, kT_hot))

eta = 0.05
dipole_change = []
for sign in (1, -1):
    amp = c_same + sign * eta * math.sqrt(2) * off @ c_same
    ratio = amp[0]**2 / (amp @ amp) / c_same[0]**2
    expect = (1 - sign * eta * math.sqrt(S_tot))**2 / (1 + eta**2)
    assert abs(ratio - expect) < 1e-7
    dipole_change.append(ratio - 1)

gap, mix, nb = 30.0, 10.0, 30
b = np.diag(np.sqrt(np.arange(1, nb)), 1)
ham = (np.kron(np.eye(2), np.diag(e_eff * np.arange(nb)))
       + np.kron(np.diag([0, gap]), np.eye(nb))
       + np.kron(np.array([[0, mix], [mix, 0]]), b + b.T))
vibronic_loss = 1 - np.linalg.eigh(ham)[1][0, 0]**2
assert abs(vibronic_loss / (mix / (gap + e_eff))**2 - 1) < 0.10
boltz = 2 * math.exp(-gap / kT_hot)
upper_pop = boltz / (1 + boltz)

# ---- printed numbers -------------------------------------------------------
print(f"Cartesian trace vs G(t), max abs error: {err_trace:.1e}")
print(f"Four modes, 300 K: sticks summed: {len(stick_w)}")
print(f"Four modes: max error / peak: {err_enum:.1e}")
print(f"Zero-phonon energy: {E_zpl/1e3:.3f} eV = {HC/E_zpl:.1f} nm")
print("Huang-Rhys parts acoustic, resonance, optical:", *S_parts)
print(f"Acoustic top: {ac_top:.0f} meV; resonance centre: {res_e:.0f} meV")
print(f"Resonance standard deviation: {res_w:.0f} meV")
print(f"Optical range: {op_low:.0f} to {op_top:.0f} meV")
print(f"Total Huang-Rhys factor: {S_tot:.3f}")
print(f"Relaxation energy: {np.sum(S*modes):.2f} meV")
print(f"Effective mode energy: {e_eff:.2f} meV")
print(f"Gaussian broadening, standard deviation: {sigma:.1f} meV")
print(f"Mode spacing: {step} meV; modes with coupling: {len(modes)}")
print(f"Time samples: {N}; energy step: {dx} meV")
print(f"kT at 10 K: {kT_cold:.3f} meV; at 300 K: {kT_hot:.3f} meV")
print(f"Quanta needed for 99% of weight at T=0: {n99}")
print(f"Final states up to that number of quanta: {n_states:.2e}")
print(f"All-mode final-state sum, max error / peak: {err_full:.1e}")
for name, res in results.items():
    print(f"{name}: zero-phonon weight in A: {100*res[0]:.2f} %")
    print(f"{name}: zero-phonon share of photons (E^3): {100*res[1]:.2f} %")
    print(f"{name}: mean lattice energy: {res[2]:.2f} meV")
    print(f"{name}: standard deviation of A: {res[3]:.2f} meV")
    print(f"{name}: sideband maximum per unit energy: {res[4]/1e3:.4f} eV")
    print(f"{name}: sideband maximum per unit wavelength: {res[5]:.1f} nm")
for xv in (0, 37, 74, 111, 148):
    vals = [np.interp(xv, x, r[6]) for r in results.values()]
    print(f"Photon spectrum at x={xv} meV, 10 K and 300 K: "
          f"{vals[0]:.3f}, {vals[1]:.3f} 1/eV")
print(f"Detailed balance, max relative error: {err_balance:.1e}")
print(f"Long-time limit of G, relative error: {err_late:.1e}")
print(f"Halved mode spacing, change / peak: {err_grid:.1e}")
print(f"6 meV mode spacing, error / sideband peak: {100*comb_error:.0f} %")
print(f"Photon-mode count ratio on doubling frequency: {count_ratio:.3f}")
print(f"Excited frequency ratio assumed: {soft}")
print(f"Softer mode: zero-phonon weight change: {100*soft_zpl:+.1f} %")
print(f"Softer mode: width change: {100*soft_width:+.1f} %")
print(f"Softer mode: population-averaged shift at 300 K: {soft_shift:+.2f} meV")
print(f"Dipole slope assumed, per unit of b+b^dagger: +/-{eta}")
print(f"Dipole slope: zero-phonon weight change: "
      f"{100*dipole_change[0]:+.1f} %, {100*dipole_change[1]:+.1f} %")
print(f"Upper level assumed: gap {gap:.0f} meV, coupling {mix:.0f} meV")
print(f"Vibronic mixing: zero-phonon weight lost: {100*vibronic_loss:.2f} %")
print(f"Upper doublet population at 300 K: {100*upper_pop:.1f} %")
print("verified")
```

Printed output:

```
Cartesian trace vs G(t), max abs error: 5.3e-10
Four modes, 300 K: sticks summed: 26287
Four modes: max error / peak: 1.6e-12
Zero-phonon energy: 1.350 eV = 918.4 nm
Huang-Rhys parts acoustic, resonance, optical: 0.9 1.2 0.4
Acoustic top: 75 meV; resonance centre: 37 meV
Resonance standard deviation: 5 meV
Optical range: 95 to 118 meV
Total Huang-Rhys factor: 2.500
Relaxation energy: 123.00 meV
Effective mode energy: 49.20 meV
Gaussian broadening, standard deviation: 1.0 meV
Mode spacing: 0.5 meV; modes with coupling: 196
Time samples: 8192; energy step: 0.25 meV
kT at 10 K: 0.862 meV; at 300 K: 25.852 meV
Quanta needed for 99% of weight at T=0: 7
Final states up to that number of quanta: 2.54e+12
All-mode final-state sum, max error / peak: 2.1e-16
10 K: zero-phonon weight in A: 8.20 %
10 K: zero-phonon share of photons (E^3): 10.75 %
10 K: mean lattice energy: 123.00 meV
10 K: standard deviation of A: 88.93 meV
10 K: sideband maximum per unit energy: 1.3130 eV
10 K: sideband maximum per unit wavelength: 944.3 nm
300 K: zero-phonon weight in A: 1.39 %
300 K: zero-phonon share of photons (E^3): 1.82 %
300 K: mean lattice energy: 123.00 meV
300 K: standard deviation of A: 98.87 meV
300 K: sideband maximum per unit energy: 1.3130 eV
300 K: sideband maximum per unit wavelength: 944.3 nm
Photon spectrum at x=0 meV, 10 K and 300 K: 42.952, 10.116 1/eV
Photon spectrum at x=37 meV, 10 K and 300 K: 11.376, 5.901 1/eV
Photon spectrum at x=74 meV, 10 K and 300 K: 6.605, 5.230 1/eV
Photon spectrum at x=111 meV, 10 K and 300 K: 5.576, 4.482 1/eV
Photon spectrum at x=148 meV, 10 K and 300 K: 4.184, 3.468 1/eV
Detailed balance, max relative error: 3.3e-12
Long-time limit of G, relative error: 2.4e-05
Halved mode spacing, change / peak: 2.6e-05
6 meV mode spacing, error / sideband peak: 127 %
Photon-mode count ratio on doubling frequency: 8.017
Excited frequency ratio assumed: 0.95
Softer mode: zero-phonon weight change: +6.6 %
Softer mode: width change: +2.6 %
Softer mode: population-averaged shift at 300 K: -0.48 meV
Dipole slope assumed, per unit of b+b^dagger: +/-0.05
Dipole slope: zero-phonon weight change: -15.4 %, +16.1 %
Upper level assumed: gap 30 meV, coupling 10 meV
Vibronic mixing: zero-phonon weight lost: 1.63 %
Upper doublet population at 300 K: 38.5 %
verified
```
